# When does a Hartree-Fock electron layer raise a capacitor above geometry?

## Problem

One plate of a capacitor is an ideal two-dimensional electron gas: strictly flat, with a parabolic isotropic mass, a rigid uniform neutralizing background, zero temperature and equal numbers of both spins. The other plate is a perfect metal gate at distance $d$. The gas is described in Hartree-Fock theory by a single determinant of plane waves.

(a) At what density does the inverse compressibility of the gas change sign?
(b) Can the differential capacitance exceed the geometric value, and under what conditions?
(c) Is the unpolarized state the right one to use?
(d) Evaluate the effect for a gated GaAs quantum well.

Atomic units are used in the algebra. The density $n$ is measured by $r_s$, where $n=1/(\pi r_s^2)$, so that $n^{-1/2}=\sqrt{\pi}\,r_s$. In a host of relative permittivity $\kappa$ and effective mass $m^*$ (in electron masses), the same equations hold with lengths in units of $a^*=a_0\kappa/m^*$ and energies in units of $m^*/\kappa^2$ hartree.

## A tempting solution

The Hartree-Fock energy per electron, derived below, is

$$\varepsilon(n)=\frac{\pi n}{2}-\frac{4\sqrt2}{3\sqrt\pi}\,n^{1/2}.$$

The first term is kinetic, the second is exchange. Charging the layer costs the electrostatic voltage $4\pi d\,n$ plus the energy $\varepsilon$ of each electron put there. Hence $V=4\pi d\,n+\varepsilon(n)$, and the layer helps the capacitor when $d\varepsilon/dn<0$:

$$\frac{d\varepsilon}{dn}=\frac{\pi}{2}-\frac{2\sqrt2}{3\sqrt\pi}\,n^{-1/2}=\frac{\pi}{2}-\frac{2\sqrt2}{3}\,r_s .$$

This is negative for $r_s>3\pi/(4\sqrt2)\approx1.67$, which is offered as the answer.

## Where it fails

The energy expression is right, but the voltage is wrong. Adding one electron also changes the energy of all the electrons already present. The cost of the next electron is therefore the derivative of the total energy. With $E=n\varepsilon$ the energy per area,

$$\mu=\frac{dE}{dn}=\varepsilon+n\frac{d\varepsilon}{dn},\qquad
\frac{d\mu}{dn}=2\frac{d\varepsilon}{dn}+n\frac{d^2\varepsilon}{dn^2}.$$

The tempting solution found a different point. The pressure is $P=n\mu-E=n^2\,d\varepsilon/dn$, so $r_s\approx1.67$ is where the pressure vanishes. The inverse compressibility is

$$\frac1K=n\frac{dP}{dn}=n^2\frac{d\mu}{dn},$$

where the last step uses $dP/dn=\mu+n\,d\mu/dn-\mu$. Its sign is that of $d\mu/dn$. At the pressure zero the first term of $d\mu/dn$ vanishes, while the second is positive:

$$n\frac{d^2\varepsilon}{dn^2}=\frac{\sqrt2}{3\sqrt\pi}\,n^{-1/2}=\frac{\sqrt2}{3}\,r_s .$$

The gas still resists compression there.

## Solution

### (a) The sign change

**Kinetic energy.** Each spin fills a disc of radius $k_F$ in wave-vector space, so $n=2\,\pi k_F^2/(2\pi)^2=k_F^2/(2\pi)$ and $k_F=\sqrt{2\pi n}$. The mean of $k^2/2$ over a disc is $k_F^2/4$. The kinetic energy per area is therefore $n k_F^2/4=\pi n^2/2$.

**Exchange energy.** The uniform background cancels the direct Coulomb energy of the neutral layer. Exchange acts between electrons of equal spin, through $v(q)=2\pi/q$. With a factor 2 for spin and $\tfrac12$ for double counting,

$$E_x=-\frac12\cdot2\int\frac{d^2q}{(2\pi)^4}\,\frac{2\pi}{q}\,S(q).$$

Here $S(q)$ is the area of wave vectors $\mathbf k$ for which both $\mathbf k$ and $\mathbf k+\mathbf q$ are occupied, which is the overlap of two discs with centres $q$ apart. The overlap consists of two equal circular segments. Each is a sector of half-angle $\alpha$ minus a triangle, with $\cos\alpha=x=q/(2k_F)$, and has area $k_F^2(\alpha-\sin\alpha\cos\alpha)$. Thus

$$S=2k_F^2\left[\arccos x-x\sqrt{1-x^2}\right].$$

Using $d^2q=2\pi q\,dq$ and then $dq=2k_F\,dx$,

$$E_x=-\frac{1}{4\pi^2}\int_0^{2k_F}S\,dq=-\frac{k_F^3}{\pi^2}\int_0^1\left[\arccos x-x\sqrt{1-x^2}\right]dx .$$

The two integrals are $1$ and $\tfrac13$, so

$$E_x=-\frac{2k_F^3}{3\pi^2}=-\frac{2(2\pi n)^{3/2}}{3\pi^2}=-\frac{4\sqrt2}{3\sqrt\pi}\,n^{3/2}.$$

**Chemical potential.** Differentiating $E=\pi n^2/2+E_x$ gives

$$\mu=\pi n-\frac{2\sqrt2}{\sqrt\pi}\,n^{1/2}.$$

This can be checked at the Fermi surface. Put the origin of $\mathbf q$ at a point on the Fermi circle. The occupied disc then extends to $q=2k_F\cos\theta$ in direction $\theta$, with $|\theta|<\pi/2$. The exchange energy of an electron there is

$$-\int_{-\pi/2}^{\pi/2}\frac{d\theta}{4\pi^2}\int_0^{2k_F\cos\theta}q\,dq\,\frac{2\pi}{q}=-\frac{1}{2\pi}\,4k_F=-\frac{2k_F}{\pi}.$$

Since $k_F=\sqrt{2\pi n}$, this equals the second term of $\mu$, and $k_F^2/2=\pi n$ is the first.

**Inverse compressibility.** A further derivative gives

$$\frac{d\mu}{dn}=\pi-\sqrt{\frac2\pi}\,n^{-1/2}=\pi-\sqrt2\,r_s .$$

It is negative for

$$r_s>\frac{\pi}{\sqrt2}\approx2.221 .$$

The kinetic part is constant because the density of states in two dimensions is constant. The exchange part grows as the gas is diluted, and so wins at low density. At $r_s=2$, where the tempting criterion already claims a negative sign, direct integration of the exchange energy at the Fermi surface gives $(d\mu/dn)/\pi=+0.0997$, in agreement with $1-2\sqrt2/\pi$. At $r_s=3$ it gives $-0.3505$.

### (b) The capacitance

In the capacitor the charge on the gate neutralizes the gas, so the field between the plates is $4\pi n$. (A fixed background charge in the layer would only shift $V$ by a constant.) The field energy per area is $(4\pi n)^2d/(8\pi)=2\pi d\,n^2$. At fixed voltage $V$ the quantity to be made stationary is

$$\Omega(n)=2\pi d\,n^2+E(n)-nV .$$

Constant work functions only shift $V$. Setting $d\Omega/dn=0$ gives $V=4\pi d\,n+\mu(n)$, so

$$\frac1C=\frac{dV}{dn}=4\pi(d+d_q),\qquad d_q=\frac{1}{4\pi}\frac{d\mu}{dn}=\frac14\left(1-\frac{\sqrt2\,r_s}{\pi}\right).$$

With $C_{\rm geo}=1/(4\pi d)$,

$$\frac{C}{C_{\rm geo}}=\frac{d}{d+d_q}.$$

The layer acts as an added length $d_q$. At high density it tends to $+a^*/4$ and lowers the capacitance. For $r_s>\pi/\sqrt2$ it is negative, and $C>C_{\rm geo}$ provided $d+d_q>0$. That proviso is the condition for stability against uniform changes of the total density at equal spins: $d^2\Omega/dn^2=4\pi(d+d_q)$ must be positive for the stationary point to be a minimum. It does not guard against a density that varies along the layer, nor against spin polarization. In Hartree-Fock theory the energy is a sum of one term for each spin, and both terms lose their upward curvature at $r_s=\pi/\sqrt2$. Moving electrons from one spin to the other then lowers the energy without changing the charge, so the unpolarized state must be held in place by the constraint examined in (c). The capacitor as a whole has positive capacitance; the negative contribution belongs to one term of the series sum.

The derivation used the bare Coulomb interaction in $E_x$, which is justified for $d\gg n^{-1/2}$. When the gate is much closer than the electron spacing, its image charges weaken the exchange strongly. The formula for $d_q$ then no longer applies. Within its range the gain is small. When $d_q$ is negative,

$$|d_q|<\frac{\sqrt2\,r_s}{4\pi}=\frac{\sqrt2}{4\pi\sqrt\pi}\,n^{-1/2}\approx0.063\,n^{-1/2}.$$

In the range where the formula holds, $|d_q|/d$ is therefore small. The divergence of $C$ at $d=-d_q$ lies outside that range and is not a prediction of this model. A closer gate can still give a larger gain. With the screened interaction $2\pi(1-e^{-2qd})/q\le4\pi d$ in $E_x$, exchange cancels at most half of the field term for equal spins, so $C/C_{\rm geo}$ stays below 2. In Hartree-Fock theory at equal spins it peaks at about 1.07 for $r_s=3.9$, 1.25 for $r_s=10$ and 1.46 for $r_s=30$, at $d\,n^{1/2}\approx0.25$, $0.11$ and $0.06$; correlation is not included in these values.

### (c) The spin state

Equal spin occupation was imposed, so it must be compared with the fully polarized state. One spin alone has $k_F^2=4\pi n$ and kinetic energy $n k_F^2/4=\pi n^2$. Its exchange energy is that of one of the two discs of an unpolarized gas of density $2n$, namely $\tfrac12E_x(2n)=\sqrt2\,E_x(n)$. The polarized state is lower when

$$\frac{\pi n^2}{2}<(\sqrt2-1)\frac{4\sqrt2}{3\sqrt\pi}\,n^{3/2}
\quad\Longleftrightarrow\quad
r_s>\frac{3\pi}{8\sqrt2(\sqrt2-1)}\approx2.011 .$$

Its inverse compressibility follows from doubling the kinetic part and multiplying the exchange part by $\sqrt2$: $d\mu/dn=2\pi-2r_s$, negative for $r_s>\pi$. Within Hartree-Fock theory, then, the threshold 2.221 belongs to a constrained state. Between 2.011 and $\pi$ the lower of the two states has positive compressibility.

Correlation, which Hartree-Fock theory omits, changes this ordering in the example below. With the Attaccalite-Moroni-Gori-Giorgi-Bachelet functional added, the unpolarized state is the lower of the two there, and the sign change of the unpolarized gas moves from 2.221 to 2.03.

### (d) A gated GaAs well

Take $m^*=0.067$ and $\kappa=12.9$, rough typical values for electrons in GaAs, with $n=2\times10^{10}\ \mathrm{cm^{-2}}=2\times10^{-4}\ \mathrm{nm^{-2}}$ and $d=200$ nm. Then $a^*=10.19$ nm and

$$r_s=\frac{1}{a^*\sqrt{\pi n}}=\frac{39.9\ \mathrm{nm}}{10.19\ \mathrm{nm}}=3.92 .$$

The kinetic and exchange parts of $d\mu/dn$ are $3.573$ and $-6.298$ eV nm², with sum $-2.725$ eV nm². The added length is

$$d_q=\frac{10.19\ \mathrm{nm}}{4}\left(1-\frac{\sqrt2\times3.916}{\pi}\right)=-1.94\ \mathrm{nm}.$$

The capacitance rises from $0.05711$ to $0.05711\times200/198.06=0.05767\ \mathrm{\mu F/cm^2}$, a gain of 0.98 % over the geometric value. The spacing $n^{-1/2}=70.7$ nm is well below $d$. Since $r_s>\pi$, the polarized state would also give a negative length, $-1.26$ nm. Hartree-Fock theory places that state lower by $3.4\times10^{-4}$ eV per electron; with the correlation functional named in (c) it lies higher by $1.2\times10^{-4}$ eV. This small difference changes by about $0.2\times10^{-4}$ eV with another common fit of the correlation energy, but keeps its sign. These energies are for a layer of zero width. In a hard-wall well 10 nm wide, the weaker exchange alone would raise the polarized state by a further $0.7\times10^{-4}$ eV; the change of correlation with width is not included.

The neglected effects change the added length as follows, each computed separately at fixed density:

- Correlation: $-0.80$ nm ($-0.78$ nm with the Tanatar-Ceperley fit).
- Weaker exchange in a well 10 nm wide with hard walls: $+0.47$ nm.
- Gate screening of exchange: $+0.006$ nm.
- A temperature of 0.3 K, with exchange to first order: $+0.006$ nm.

Their simple sum with $d_q$ is $-2.26$ nm, a gain of 1.14 %. It ignores interplay between the effects, such as the change of correlation with well width. The modest net change hides two larger corrections of opposite sign.

Finite width also changes the electrostatics. Let $F(z)$ be the fraction of the layer's charge lying beyond $z$, as seen from the gate. The field at $z$ is proportional to $F$, so the electrostatic length is $\int F^2dz$, whereas the distance to the charge centroid is $\int F\,dz$. The difference is $-\int F(1-F)\,dz=-\tfrac12\langle|z-z'|\rangle$, where $z$ and $z'$ are drawn independently from the charge profile. Here it is $-1.03$ nm for hard walls, about half of $d_q$. Behind a 0.25 eV barrier the charge spreads further, and both this shift and the width correction to exchange listed above grow by about a third. It belongs to $C_{\rm geo}$, and using the centroid distance for $d$ would mistake it for negative compressibility. For a rigid profile this shift is independent of density, so the variation of $1/C$ with $n$ is free of it. A real profile is drawn toward the gate as $n$ grows. Behind the 0.25 eV barrier this shortens the differential length that enters $1/C$ (1.5 times the change of $\int F^2dz$) by about 0.03 nm at the density used here, and by about 0.14 nm at $10^{11}\ \mathrm{cm^{-2}}$. Apart from this small effect, the variation of $1/C$ shows exchange and correlation together, not exchange alone. The constant part of $d_q$, $a^*/4$, cannot be separated from the shift in this way and must be calculated.

**The real case.** Negative compressibility has been measured in dilute GaAs electron layers, at cryogenic temperatures. The density chosen here is low for such wells, which often hold around $10^{11}\ \mathrm{cm^{-2}}$ or more. Real layers break the assumptions of zero width and no correlation, by the amounts listed. They also contain disorder, which can localize dilute electrons and spoil the uniform state; its effect is not sized here. The gate field is 0.0028 MV/cm, far below breakdown, and the tunnelling probability through a 0.25 eV barrier is negligible, with an upper estimate of about $10^{-86}$. The spacing to the second subband, 0.17 eV for hard walls and a little over half of that for the 0.25 eV barrier, far exceeds the Fermi energy of $7.1\times10^{-4}$ eV. That small Fermi energy rules out carrying the result over to a room-temperature memory capacitor, where the thermal energy is roughly 0.026 eV. Negative capacitance in ferroelectrics is a separate matter: it concerns lattice polarization, not electron exchange. The remaining values are in the numerical output.

## Computed values

```
HF sign change, unpolarized: rs = 2.2214
HF polarized state lower beyond: rs = 2.0111
HF sign change, polarized: rs = 3.1416
sign change with correlation, unpolarized: rs = 2.034
rs = 1: (dmu/dn)/pi by quadrature = 0.5498
rs = 2: (dmu/dn)/pi by quadrature = 0.0997
rs = 3: (dmu/dn)/pi by quadrature = -0.3505
rs = 4: (dmu/dn)/pi by quadrature = -0.8006
input mass = 0.067 electron masses
input relative permittivity = 12.9
input density = 2.0e+10 cm^-2
input gate distance = 200 nm
input well width = 10 nm
input temperature = 0.3 K
input barrier height = 0.25 eV
effective Bohr radius = 10.189 nm
effective Hartree = 0.01096 eV
example rs = 3.916
electron spacing n^(-1/2) = 70.7 nm
Fermi energy = 7.146e-04 eV
thermal energy = 2.585e-05 eV
kinetic part of dmu/dn = 3.573 eV nm^2
exchange part of dmu/dn = -6.298 eV nm^2
HF dmu/dn = -2.725 eV nm^2
HF layer length dq = -1.943 nm
HF layer length, polarized = -1.255 nm
geometric capacitance = 0.05711 uF/cm2
HF capacitance = 0.05767 uF/cm2
HF capacitance gain = 0.981 percent
polarized minus unpolarized, HF = -3.383e-04 eV
same with correlation = 1.229e-04 eV
length shift, correlation = -0.796 nm
length shift, gate screening of exchange = 0.0056 nm
length shift, well width in exchange = 0.471 nm
length shift, temperature = 0.0058 nm
layer length, simple sum of all = -2.256 nm
capacitance gain with that sum = 1.141 percent
electrostatic shift from centroid = -1.033 nm
layer charge = 0.00320 uC/cm2
gate field = 0.00281 MV/cm
voltage across barrier = 0.0561 V
lowest subband energy = 0.0561 eV
spacing to second subband = 0.1684 eV
log10 of tunnelling probability, upper estimate = -86
```
